Cutoff of Tunnelling Between Parallel Electron Layers in an In-Plane Field

**Question**

Two parallel two-dimensional electron layers have the same density n, the same parabolic mass m and spin degeneracy 2. Their centres are a distance d apart. A weak tunnelling amplitude t, uniform over the area and spin-conserving, connects them. A magnetic field B lies in the plane. Electrons have charge −e, and k_F = √(2πn). Except in part (e), neglect layer thickness, Zeeman splitting and disorder. Electron-electron interactions are neglected throughout. Work to order t², so that t is the smallest energy: it is taken to zero before the level broadening is.

(a) Show how B displaces the two dispersions relative to each other.

(b) Find the zero-temperature current at bias V, with both densities held fixed.

(c) Deduce the linear conductance, show that it vanishes when eBd/ħ exceeds 2k_F, and find the cutoff field. What happens at the cutoff, and at finite bias above it?

(d) Evaluate the results for n = 1.5 × 10¹¹ cm⁻², m = 0.067 electron masses and d = 28 nm.

(e) How do temperature, level broadening and other departures from the ideal model change the cutoff?

**Answer to (a)**

Let B point along y and choose A = (Bz, 0, 0), since ∂A_x/∂z = B. For charge −e the in-plane kinetic energy is

[(ħk_x + eBz)² + ħ²k_y²]/2m.

Put layer 1 at z = 0 and layer 2 at z = −d. With q = eBd/ħ, the energies measured from each band bottom are

E₁ = ħ²(k_x² + k_y²)/2m,

E₂ = ħ²[(k_x − q)² + k_y²]/2m.

The field displaces one dispersion by q along x. In this gauge A_z = 0, so the tunnelling amplitude acquires no position-dependent phase. Uniform tunnelling therefore conserves the canonical wave vector k = (k_x, k_y).

**Answer to (b)**

Let the bias raise layer 1 by eV. Because the densities are fixed, each band moves with its own Fermi level. The occupations f₁ and f₂ remain discs of radius k_F, centred at k_x = 0 and k_x = q. The golden rule, including two spins and both directions of transfer, gives the current per area

I/A = 2e (2π/ħ) t² ∫ d²k/(2π)² (f₁ − f₂) δ(E₁ + eV − E₂).

The argument of the delta function is

E₁ + eV − E₂ = ħ²(2qk_x − q²)/2m + eV.

It vanishes on the line

k_x = q/2 − v, where v = meV/(ħ²q).

Its derivative with respect to k_x is ħ²q/m, so the k_x integral contributes m/(ħ²q). The remaining k_y integral measures the lengths L₁ and L₂ that the two discs cut from this line. Relative to the disc centres, the line lies at q/2 − v and −(q/2 + v), so

L₁ = 2√[k_F² − (q/2 − v)²],

L₂ = 2√[k_F² − (q/2 + v)²],

where a square root with a negative argument is replaced by zero. The prefactor is 2 · 2π/(4π²) = 1/π, and hence

I/A = [e t² m/(πħ³q)] (L₁ − L₂).

**Answer to (c)**

*Below the cutoff.* Let 0 < q < 2k_F and define K = √(k_F² − q²/4). To first order in v,

√(K² ± qv) ≈ K ± qv/(2K),

so L₁ − L₂ ≈ 2qv/K. This requires qv ≪ K² and also v ≪ K, so that the dropped term −v² under the roots is negligible; the second condition is the stricter one when q < K. Inserting v = meV/(ħ²q) and dividing by V gives

G/A = 2e²t²m²/(πħ⁵qK), 0 < q < 2k_F.

*Above the cutoff.* If q > 2k_F, the line k_x = q/2 misses both discs. It still misses them at small enough bias, so L₁ = L₂ = 0 and

G/A = 0, q > 2k_F.

Geometrically, zero-bias tunnelling needs a state on both Fermi circles. Circles of radius k_F whose centres are more than 2k_F apart have no common point. Setting q = 2k_F gives

B_c = 2ħk_F/(ed) = 2ħ√(2πn)/(ed).

*Approach to the cutoff.* The conductance does not fade out smoothly. With b = B/B_c, so that q = 2bk_F,

qK = 2k_F² b√(1 − b²).

This product is largest when b² = 1/2. For a field-independent t, the conductance therefore has a minimum G_min at B_c/√2, where qK = k_F². Using E_F = ħ²k_F²/2m = πħ²n/m,

G_min/A = 2e²t²m²/(πħ⁵k_F²) = (e²/ħ) n t²/E_F²,

G/G_min = 1/[2b√(1 − b²)].

The ratio diverges as b approaches 1 from below, because the circles become tangent: the angle at which they cross goes to zero. It also diverges as b → 0, where the two equal circles coincide.

*At the cutoff.* For q = 2k_F and small positive V, L₂ = 0 and L₁ ≈ 2√(2k_F v), with 2k_F v = meV/ħ². Thus

I/A ≈ e t² m^(3/2) √(eV)/(πħ⁴k_F).

The current goes to zero with V, but I/V grows as V^(−1/2). A linear conductance is not defined at this point within the clean order-t² theory.

*Finite bias above the cutoff.* For q > 2k_F and V > 0, L₂ = 0. Current requires L₁ > 0, that is |q/2 − v| < k_F. Since eV = ħ²qv/m, this means

ħ²q(q − 2k_F)/2m < eV < ħ²q(q + 2k_F)/2m.

Reversing V exchanges the layers and gives the same limits for |V|. The current itself, and not merely its slope at V = 0, vanishes below the lower edge.

These formulae were compared with exact two-level time evolution summed over a momentum grid. The current was taken from the charge transferred between times 150 and 250 in units of ħ/(2E_F). At q = 1.2k_F and eV = 0.1E_F, the computed I/V was 1.003 times the linear formula. At q = 2.3k_F the predicted window is 0.69 to 9.89E_F. At eV = 0.10, 0.49 and 10.89E_F, all outside it, the current was at most 1.2 × 10⁻⁴ of the formula's value at 0.90E_F, which is inside.

**Answer to (d)**

The density is 1.5 × 10⁻³ nm⁻², so

k_F = √(2π × 0.0015) = 0.0971 nm⁻¹, E_F = 5.36 meV.

With ħ/e = 658.2 T nm²,

B_c = 658.2 × 0.19416/28 = 4.56 T.

The conductance scale needs t. For two 18 nm wells separated by a barrier 10 nm thick and 250 meV high, with one mass throughout, half the computed level splitting at the crossing of the dispersions is about 5.5 μeV at B = 0 and 6.55 μeV at B_c/√2 = 3.23 T. Holding t at the latter value for all fields,

G_min/A = (2.434 × 10⁻⁴ S)(1.5 × 10¹¹ cm⁻²)(0.006555/5.359)² = 54.6 S/cm².

The clean conductance is 63.1 S/cm² at 0.5B_c, 69.6 S/cm² at 0.9B_c and 196 S/cm² at 0.99B_c. These values omit the field dependence of t, which is not small: inserting the field-dependent t of these wells into the thin-layer formula changes them to about 53, 85 and 266 S/cm² and moves the minimum from 0.71B_c to about 0.59B_c. Using also the dispersion of the 18 nm wells, whose cutoff lies at 4.61 T (part (e)), gives about 54, 86 and 197 S/cm². The cutoff does not depend on t at this order.

At 1.1B_c = 5.02 T, q/k_F = 2.2. The bias edges are

5.359 × 2.2 × 0.2 = 2.36 mV,

5.359 × 2.2 × 4.2 = 49.5 mV.

The upper edge belongs to the model with one subband per layer; it is not reached in the 18 nm wells, where the second subband lies 38 meV higher and tunnelling into it opens near 41 mV. Optical-phonon emission (about 36 meV in GaAs) also becomes possible below it. Fixed densities would also require compensating gate voltages. Without them, and with a relative permittivity of 12.9, the geometric capacitance in series with the density-of-states capacitance of both layers would transfer about 3 % of n at the lower edge but about 70 % at 49.5 mV.

**Answer to (e)**

*Temperature.* On the resonance line k_x = q/2, the lowest energy is ħ²q²/8m. Above the cutoff, electrons must be excited to it, which costs

Δ = ħ²q²/8m − E_F = E_F(b² − 1).

At 1.1B_c, Δ = 0.21 × 5.359 = 1.13 meV. In linear response, δ(E₁ − E_F) is replaced by −∂f/∂E₁. For k_BT ≪ Δ the latter is exp[−(E₁ − E_F)/k_BT]/(k_BT), and on the line E₁ − E_F = Δ + ħ²k_y²/2m. The Gaussian integral over k_y is √(2πmk_BT)/ħ, so

G/A ≈ (e²t²/πħ) [m/(ħ²q)] [√(2πmk_BT)/(ħk_BT)] exp(−Δ/k_BT).

Dividing by G_min/A and using ħ²k_F² = 2mE_F gives

G/G_min ≈ (k_F/q) √(πE_F/k_BT) exp(−Δ/k_BT).

At 1 K this is 1.35 × 10⁻⁵, in agreement with the full thermal integral; Zeeman splitting with |g| = 0.44, left out here, would raise it by a factor of about 1.3. At 4.2 K the full integral gives 0.13, so the cutoff is then strongly blurred.

*Level broadening.* Give each layer an independent Lorentzian spectral function of half-width Γ. For Γ ≪ Δ, the leading leak has one state on its Fermi circle and the other in a Lorentzian tail, Γ/[π(E − E_F)²]. The two choices of layer give a factor 2. The overlap that replaces ∫ d²k δ(E₁ − E_F)δ(E₂ − E_F) is then

F ≈ (2Γ/π)(m/ħ²) ∫₀^{2π} dθ (2m/ħ²)²/[q²(q − 2k_F cos θ)²].

Differentiating ∫₀^{2π} dθ/(a − c cos θ) = 2π/√(a² − c²) with respect to a shows that the angular integral of 1/(q − 2k_F cos θ)² is 2πq/(q² − 4k_F²)^(3/2). Therefore

F ≈ 16Γm³/[ħ⁶q(q² − 4k_F²)^(3/2)].

Since G/A = e²t²F/(πħ), and F = 2m²/(ħ⁴k_F²) at the clean minimum,

G/G_min ≈ 4(Γ/E_F) k_F⁴/[q(q² − 4k_F²)^(3/2)].

For Γ = 0.10 meV at 1.1B_c this gives 0.0441; direct momentum integration gives 0.0438. At B_c the same broadening replaces the divergence by 2.59G_min. The leak relies on Lorentzian tails and would differ for another line shape.

*Spin and density.* With |g| = 0.44, the two spin populations have cutoffs at 4.54 and 4.59 T; the clean zero-temperature linear conductance vanishes above the larger. For unequal densities the circles meet when |k₁ − k₂| ≤ q ≤ k₁ + k₂. Changing the densities by +5 % and −5 % leaves the upper cutoff at 4.56 T and creates a lower one at 0.11 T.

*Finite well width.* Let ζ be the height measured from a well's centre and κ the x wave number measured from its displaced minimum. The field adds the coupling eBħκζ/m. In second order this lowers the ground-state energy in proportion to κ², which reduces the curvature along x. At fixed density the Fermi contour therefore lengthens along x, and a larger displacement is needed to separate the contours. Diagonalizing the double-well Hamiltonian gives a cutoff of 4.61 T for 18 nm wells, 1.1 % above the ideal value. With 6 nm wells and the same d it gives 4.567 T, close to the ideal 4.564 T.

*Hybridization.* Coupling splits the crossing: the lower branch falls there by t and the upper branch rises by t. Since the crossing energy varies as B², the corresponding fractional shifts of the cutoff are about ±t/(2E_F), or 0.06 % in size with the fixed t of part (d).

*Comparison with devices.* The parameters are rough values in the regime of GaAs/AlGaAs double quantum wells at low temperature, and none is meant to be far from typical. The tunnelling amplitude is the least transferable, because it depends steeply on the barrier: a barrier mass of 0.092 in place of 0.067 lowers t at B = 0 from 5.5 to 1.9 μeV and the conductance scale about eightfold. Real devices break the assumption of thin layers, which moves the cutoff here from 4.56 to 4.61 T, and the assumption of sharp levels, which leaves a few per cent of G_min at 5.02 T for the chosen Γ. That residue was calculated with the ideal cutoff; finite width reduces the margin above it. With the dispersion of the 18 nm wells and t held fixed, the activation energy at the same field falls from 1.13 to about 0.94 meV. The leak rises from 0.044 to about 0.06 of G_min, and the activated conductance at 1 K rises about ninefold. The growth of t with field multiplies both by a further factor of about 1.6 at 5.02 T. In-plane resistance sets another limit: at 55 S/cm² and a mobility of 10⁶ cm²/(V s), the bias between the layers varies over about 0.15 mm, so the conductance of a larger device is not simply G/A times its area. Using B_c to infer d or n is reasonable when k_BT and Γ are well below E_F, one subband is occupied in each layer, and the corrections for width and for the position of the conductance maximum are included. That maximum is not exactly at B_c: for thin layers with fixed t and Γ = 0.10 meV, it lies about 1.4 % below B_c at 1 K and 5 % below at 4.2 K; with the dispersion and field-dependent t of the 18 nm wells it lies about 0.3 % and 3 % below the ideal B_c. Interactions and band non-parabolicity have not been sized. Most of the values quoted here are in the numerical output.

Values computed for the example and the checks

```
density per layer: 1.50e+11 cm^-2
effective mass: 0.067 electron masses
well width: 18.0 nm
barrier thickness: 10.0 nm
barrier height: 250 meV
layer distance d: 28.0 nm
Fermi wave number kF: 0.09708 nm^-1
Fermi energy EF: 5.359 meV
cutoff field Bc: 4.564 T
displacement at Bc from wells: 0.19416 nm^-1
2 kF: 0.19416 nm^-1
field of minimum G, Bc/sqrt(2): 3.227 T
t at B = 0: 5.5269 ueV
t at Bc/sqrt(2): 6.5549 ueV
grid shift of t, 0.1 to 0.05 nm: -0.100 %
clean G/A at 0.5000 Bc: 63.07 S/cm^2
clean G/A at 0.7071 Bc: 54.62 S/cm^2
clean G/A at 0.9000 Bc: 69.61 S/cm^2
clean G/A at 0.9900 Bc: 195.5 S/cm^2
clean G/A at 1.1000 Bc: 0 S/cm^2
field 1.1 Bc: 5.021 T
bias onset at 1.1 Bc: 2.358 mV
bias upper edge at 1.1 Bc: 49.52 mV
activation energy at 1.1 Bc: 1.125 meV
Ratios below are to the clean minimum G at Bc/sqrt(2)
thermal G at 1.1 Bc, 1 K: 1.352e-05
activated law at 1.1 Bc, 1 K: 1.352e-05
thermal G at 1.1 Bc, 4.2 K: 0.1300
level half-width Gamma: 0.10 meV
broadened G at Bc: 2.588
broadened G at 1.1 Bc: 0.0438
linear leak law at 1.1 Bc: 0.0441
g-factor magnitude: 0.44
majority-spin cutoff: 4.589 T
minority-spin cutoff: 4.540 T
density imbalance, up and down: 5.0 %
upper cutoff with imbalance: 4.5629 T
lower cutoff with imbalance: 0.1141 T
cutoff with 6 nm wells, same d: 4.5670 T
cutoff with 18 nm wells: 4.6138 T
shift by well width: 1.09 %
grid shift of that cutoff: -0.0121 mT
hybridization shift t/(2 EF): 6.12e-02 %
time evolution / formula, linear G: 1.0026
largest blocked current / reference: 1.2e-04
```
